**Corrective potential of a charged periodic cell: PCC, GCC and DCC**

For a fixed density ρ with moments q, p, Q (weights 1, r, r²) in a cell of volume Ω, the difference v_corr = v − v' of the open and the zero-mean periodic potential obeys ∇²v_corr = −4π(q/Ω − image densities) and equals ρ convolved with a kernel w, which in a cube of side L is α₀/L − 2πr²/(3L³) − (5/2)S₄K₄/L⁵ + …, with K₄ = x⁴+y⁴+z⁴−3r⁴/5 and S₄ = Σ'P₄(n_z/n)/n⁵. The program asserts α₀ from an Ewald sum against a direct sum of neutral cells, the curvature of w in cubic and tetragonal cells, the quartic term, the image term of the source, and the Gaussian shift −πσ²/Ω by explicit convolution. For a model cation of four Gaussians it asserts the point-countercharge (PCC) energy with its L⁻⁵ error and an approximately L⁻⁷ remainder, the predicted error of a single Gaussian countercharge (GCC), and the convergence orders and maximum principle of the density-countercharge (DCC) Dirichlet solution. At L = 12 bohr the reference correction of the rigid model density is 0.114132 Ha (3.1057 eV). Reference minus approximation is −6.37 meV for PCC, −6.73 meV for GCC and −0.011 meV for DCC with the 19-point stencil at h = 0.75 bohr. GCC lowers the largest potential error in the cell from 0.076 to 0.016 Ha/e relative to PCC without improving the energy in this model.

## Numerical verification

```python
# Corrective potential v_corr = v - v' (open minus periodic, zero-mean, jellium) for a
# charge density rho in a cell of volume Omega, Hartree atomic units. Under test:
#  lap v_corr = -4 pi (q/Omega - image densities);  v_corr = rho * w,  w = 1/r - phi_per;
#  cube: w = a0/L - 2 pi r^2/(3L^3) - (5/2) S4 K4/L^5 + ...,  K4 = x^4+y^4+z^4-3r^4/5,
#        S4 = sum' P4(nz/n)/n^5;
#  PCC : E = a0 q^2/(2L) - 2 pi (qQ - p^2)/(3L^3)  (q, p, Q = moments 1, r, r^2);
#  GCC : Gaussian g = exp(-r^2/s^2)/(pi^1.5 s^3): v_corr = w - pi s^2/Omega + sum' erfc/|r-R|;
#  DCC : Dirichlet problem with constant source and boundary data from the full density.
import numpy as np
from scipy.special import erf, erfc, eval_legendre
from scipy.fft import dstn, idstn
from scipy.spatial.distance import cdist
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi

def lattice(n):
    m = np.stack(np.meshgrid(*[np.arange(-k, k + 1) for k in n], indexing='ij'), -1).reshape(-1, 3)
    return m[np.any(m != 0, axis=1)].astype(float)

def erf_over_r(r, s):
    return np.where(r > 1e-12, erf(r / s) / np.maximum(r, 1e-12), 2 / (np.sqrt(pi) * s))

def images(cell, s):
    return lattice([int(np.ceil(6.5 * s / a)) + 1 for a in cell]) * cell

def gauss_corr(pts, cell, s):   # definition: open minus periodic potential of a unit Gaussian
    G = lattice([int(np.ceil(13 * a / (2 * pi * s))) for a in cell]) * 2 * pi / cell
    G2 = (G**2).sum(1)
    per = np.cos(pts @ G.T) @ (4 * pi / cell.prod() * np.exp(-s * s * G2 / 4) / G2)
    return erf_over_r(np.linalg.norm(pts, axis=1), s) - per

def erfc_images(pts, cell, s):
    d = cdist(pts, images(cell, s))
    return (erfc(d / s) / d).sum(1)

def kernel(pts, cell, frac=0.3):
    pts = np.atleast_2d(pts); s = frac * cell.min()
    return gauss_corr(pts, cell, s) - erfc_images(pts, cell, s) + pi * s * s / cell.prod()

def second(f, x, u, h):
    val = f(np.array([x + h * u, x, x - h * u]))
    return (val[0] - 2 * val[1] + val[2]) / h**2

def K4(d):
    return (d**4).sum(-1) - 0.6 * (d**2).sum(-1)**2

unit, eye, zero = np.ones(3), np.eye(3), np.zeros(3)
# Madelung constant: Ewald versus direct sum of neutral point-plus-uniform-cube cells
a0 = kernel(zero, unit)[0]
assert abs(a0 - kernel(zero, unit, 0.45)[0]) < 1e-11
t, wt = np.polynomial.legendre.leggauss(40); t, wt = t / 2, wt / 2
cube_centre = 1.5 * wt @ (1 / np.sqrt(t[:, None]**2 + t[None, :]**2 + 0.25)) @ wt
def direct(N):
    return pi / 6 + cube_centre * (2 * N + 1)**2 - (1 / np.linalg.norm(lattice([N] * 3), axis=1)).sum()
a0_dir = (81**2 * direct(40) - 41**2 * direct(20)) / (81**2 - 41**2)
assert abs(a0 - a0_dir) < 1e-6
print(f"alpha0 Ewald {a0:.8f}, direct cell sum {a0_dir:.8f} (dimensionless)")
# curvature of the kernel
wc = lambda x: kernel(x, unit)
for u in (eye[0], unit / np.sqrt(3)):
    assert abs(second(wc, zero, u, 0.01) / (-4 * pi / 3) - 1) < 1e-3
lap = sum(second(wc, np.array([0.3, -0.2, 0.1]), u, 0.005) for u in eye)
assert abs(lap / (-4 * pi) - 1) < 1e-3
tet = np.array([1.0, 1.0, 1.5])
H = [second(lambda x: kernel(x, tet), zero, u, 0.01) for u in eye]
assert abs(sum(H) / (-4 * pi / 1.5) - 1) < 1e-3 and abs(H[0] - H[2]) > 0.1
print(f"cube: w_xx {second(wc, zero, eye[0], 0.01):.4f}, -4pi/3 {-4*pi/3:.4f} (1/L^3)")
print(f"c/a=1.5: w_xx {H[0]:.4f}, w_zz {H[2]:.4f}, trace {sum(H):.4f}, -4pi/Omega {-4*pi/1.5:.4f} (1/a^3)")
# quartic term from the absolutely convergent lattice sum
n = lattice([60] * 3); nr = np.linalg.norm(n, axis=1); term = eval_legendre(4, n[:, 2] / nr) / nr**5
S4 = term[nr <= 60].sum()
assert abs(S4 - term[nr <= 40].sum()) < 1e-4
for u in (eye[0], unit / np.sqrt(3)):
    rest = wc(0.1 * u)[0] - a0 + 2 * pi * 0.01 / 3
    assert abs(rest / (-2.5 * S4 * K4(0.1 * u)) - 1) < 0.01
print(f"S4 {S4:.5f}, (5/2)S4 {2.5*S4:.4f} (dimensionless)")
# source when images overlap the cell
s, x0 = 0.5, np.array([0.4, 0.1, 0.0])
lap = sum(second(lambda x: gauss_corr(x, unit, s), x0, u, 0.005) for u in eye)
img = (np.exp(-cdist([x0], images(unit, s))**2 / s**2) / (pi**1.5 * s**3)).sum()
assert abs(lap + 4 * pi * (1 - img)) < 3e-3 and abs(lap + 4 * pi) > 1
print(f"s=0.5L at (0.4,0.1,0)L: lap {lap:.3f}, with images {-4*pi*(1-img):.3f}, constant {-4*pi:.3f} (1/L^3)")
a_s, tail = gauss_corr(zero[None], unit, s)[0], erfc_images(zero[None], unit, s)[0]
assert abs(a_s - (a0_dir - pi * s * s + tail)) < 1e-6 and tail > 1e-2
print(f"s=0.5L: alpha_s {a_s:.6f}, pi s^2/L^2 {pi*s*s:.6f}, erfc sum {tail:.6f} (dimensionless)")
# mean-value property by explicit convolution
hx, hw = np.polynomial.hermite.hermgauss(10)
P = np.stack(np.meshgrid(hx, hx, hx, indexing='ij'), -1).reshape(-1, 3)
W = np.einsum('i,j,k->ijk', hw, hw, hw).ravel() / pi**1.5
x0 = np.array([0.1, 0.05, -0.08])
assert abs(W @ wc(x0 - 0.08 * P) - (wc(x0)[0] - pi * 0.08**2)) < 1e-9

# model cation
qs = np.array([1.0, 1.0, 1.0, -2.0]); sg = np.array([1.0, 1.0, 1.0, 1.2])
rs = np.array([[1.5, 0, 0], [-1, 0.5, 0], [0, 0, 1], [0, 0, 0]], float)
for a, b, c in zip(qs, rs, sg):
    print(f"input charge {a:+.1f} e at {b} bohr, width {c:.1f} bohr")
L, M = 12.0, 32; h = L / M; Om = L**3
def mesh(x):
    return np.stack(np.meshgrid(x, x, x, indexing='ij'), -1)
def density(X):
    return sum(a * np.exp(-((X - b)**2).sum(-1) / c**2) / (pi**1.5 * c**3) for a, b, c in zip(qs, rs, sg))
X = mesh(-L / 2 + h * np.arange(M + 1)); rho = density(X)
def moments(o):
    Y = X - o
    return rho.sum() * h**3, (rho[..., None] * Y).sum((0, 1, 2)) * h**3, (rho * (Y**2).sum(-1)).sum() * h**3
q, p, Q = moments(zero)
assert abs(q - qs.sum()) < 1e-8 and abs(Q - qs @ ((rs**2).sum(1) + 1.5 * sg**2)) < 1e-7
q2, p2, Q2 = moments(np.array([0.7, -1.1, 0.4]))
assert abs(q2 * Q2 - p2 @ p2 - q * Q + p @ p) < 1e-7 and abs(Q2 - Q) > 0.1
print(f"L {L:.0f} bohr, Omega {Om:.0f} bohr^3, q {q:.4f} e, p {np.round(p, 4)} e bohr")
print(f"Q {Q:.4f} e bohr^2, qQ-p^2 {q*Q-p@p:.4f} e^2 bohr^2")
D = rs[:, None] - rs[None]; s2 = sg[:, None]**2 + sg[None]**2; qq = np.outer(qs, qs)
E_open = 0.5 * (qq * erf_over_r(np.linalg.norm(D, axis=2), np.sqrt(s2))).sum()
def e_periodic(a):
    G = lattice([int(9 * a / (2 * pi * sg.min())) + 1] * 3) * 2 * pi / a; G2 = (G**2).sum(1)
    f = (np.exp(-1j * (G @ rs.T) - G2[:, None] * sg**2 / 4)) @ qs
    return 2 * pi / a**3 * (abs(f)**2 / G2).sum()
def e_pcc(a, q, p, Q):
    return a0 * q * q / (2 * a) - 2 * pi * (q * Q - p @ p) / (3 * a**3)
def v_pcc(Y):
    return a0 * q / L - 2 * pi * (q * (Y**2).sum(-1) - 2 * Y @ p + Q) / (3 * Om)
qa, pa, Qa = qs.sum(), qs @ rs, qs @ ((rs**2).sum(1) + 1.5 * sg**2)
pairK4 = (qq * K4(D)).sum()
print(f"E_open {E_open:.8f} Ha, double integral of K4 {pairK4:.4f} e^2 bohr^4")
exact, left = {}, {}
for a in (12.0, 16.0, 24.0):
    exact[a] = E_open - e_periodic(a)
    viaw = 0.5 * (qq.ravel() @ kernel(D.reshape(-1, 3), a * unit) - pi * (qq * s2).sum() / a**3)
    assert abs(viaw - exact[a]) < 1e-10
    E4 = -1.25 * S4 * pairK4 / a**5; err = exact[a] - e_pcc(a, qa, pa, Qa); left[a] = err - E4
    assert abs(left[a]) < 0.05 * abs(E4)
    print(f"L={a:.0f}: E_corr {exact[a]:.8f}, exact-PCC {err:.3e}, E4 {E4:.3e}, rest {left[a]:.2e} Ha")
assert 13 < left[16.0] / left[24.0] < 23
print(f"rest(16)/rest(24) {left[16.0]/left[24.0]:.1f}, 1.5^7 {1.5**7:.1f}")
Ex, Ep = exact[L], e_pcc(L, q, p, Q)
print(f"L=12: E_periodic {E_open-Ex:.8f} Ha, Madelung term {a0*q*q/(2*L):.8f} Ha, L^-3 term {Ep-a0*q*q/(2*L):.8f} Ha")
y, e = np.array([1.0, -2.0, 0.5]), 1e-4   # PCC potential as derivative of the PCC energy
dE = (e_pcc(L, q + e, p + e * y, Q + e * y @ y) - e_pcc(L, q - e, p - e * y, Q - e * y @ y)) / (2 * e)
assert abs(dE - v_pcc(y)) < 1e-9

k = 2 * pi * np.fft.fftfreq(M, h); G = mesh(k); G2 = (G**2).sum(-1); G2[0, 0, 0] = np.inf
def wrap(a):
    return np.pad(a, ((0, 1),) * 3, mode='wrap')
def vcorr_def(qs_, rs_, sg_):   # analytic open potential minus analytic Fourier series
    f = sum(a * np.exp(-1j * (G @ (b + L / 2)) - c * c * (G**2).sum(-1) / 4) for a, b, c in zip(qs_, rs_, sg_))
    vo = sum(a * erf_over_r(np.linalg.norm(X - b, axis=-1), c) for a, b, c in zip(qs_, rs_, sg_))
    return vo - wrap(np.fft.ifftn(4 * pi * f / (G2 * Om)).real * M**3)
vx = vcorr_def(qs, rs, sg); c0 = (M // 2,) * 3
assert abs(0.5 * (rho * vx).sum() * h**3 - Ex) < 1e-8
v4 = -2.5 * S4 * (qs @ K4(rs)) / L**5
assert abs(vx[c0] - v_pcc(zero) - v4) < 0.1 * abs(v4)
print(f"centre: v_corr {vx[c0]:.7f}, PCC {v_pcc(zero):.7f}, quartic term {v4:.2e} Ha/e")
# Gaussian countercharges
wide = np.sqrt((3 * 1.2**2 - qs @ sg**2) / 2)
dshape = abs(vcorr_def(qs, rs, [1.2, 1.2, 1.2, wide]) - vx).max()
assert dshape < 1e-6
print(f"widths 1.2,1.2,1.2,{wide:.4f} bohr (same Q): max change of v_corr {dshape:.1e} Ha/e")
r0 = p / q; s0 = np.sqrt((Q / q - r0 @ r0) / 1.5)
vg = vcorr_def([q], [r0], [s0]); Eg = 0.5 * (rho * vg).sum() * h**3
pred = -1.25 * S4 * (pairK4 - q * (qs @ K4(rs - r0))) / L**5
assert abs((Ex - Eg) / pred - 1) < 0.1
mp, mg = abs(v_pcc(X) - vx).max(), abs(vg - vx).max()
assert mg < mp / 2
print(f"GCC Gaussian at {np.round(r0, 4)} bohr, width {s0:.4f} bohr")
print(f"exact-GCC {Ex-Eg:.3e} Ha, L^-5 prediction {pred:.3e} Ha")
print(f"max |v error| in cell: PCC {mp:.3e}, GCC {mg:.3e} Ha/e")
# density countercharge: boundary data from the sampled density only
vper = wrap(np.fft.ifftn(4 * pi * np.fft.fftn(rho[:-1, :-1, :-1]) / G2).real)
Y = mesh(-L / 2 + 0.5 * (np.arange(24) + 0.5)).reshape(-1, 3); dq = density(Y) * 0.5**3
keep = abs(dq) > 1e-15; Y, dq = Y[keep], dq[keep]
face = np.ones(rho.shape, bool); face[1:-1, 1:-1, 1:-1] = False; B = X[face]
bound = np.zeros(rho.shape)
bound[face] = np.concatenate([(1 / cdist(B[i:i + 400], Y)) @ dq for i in range(0, len(B), 400)]) - vper[face]
assert abs(bound - vx)[face].max() < 1e-7
def solve(b, source, compact):
    m = b.shape[0] - 1; d = L / m; I = (slice(1, -1),) * 3; u = b.copy(); u[I] = 0
    d2 = lambda a, ax: (np.roll(a, 1, ax) + np.roll(a, -1, ax) - 2 * a) / d**2
    op = sum(d2(u, i) for i in range(3))
    lam = -4 / d**2 * np.sin(np.arange(1, m) * pi / (2 * m))**2
    lx, ly, lz = np.meshgrid(lam, lam, lam, indexing='ij'); ev = lx + ly + lz
    if compact:
        op = op + d * d / 6 * (d2(d2(u, 0), 1) + d2(d2(u, 0), 2) + d2(d2(u, 1), 2))
        ev = ev + d * d / 6 * (lx * ly + lx * lz + ly * lz)
    u[I] = idstn(dstn(source - op[I], type=1) / ev, type=1)
    return u
src = -4 * pi * q / Om; S = (slice(None, None, 2),) * 3; res = {}
print(f"source -4 pi q/Omega {src:.6e} e/bohr^3")
for name, compact, lo, hi in (("7-point", False, 3.2, 4.8), ("19-point", True, 10, 24)):
    uc, uf = solve(bound[S], src, compact), solve(bound, src, compact)
    ec, ef = abs(uc - vx[S]).max(), abs(uf - vx)[S].max()
    assert lo < ec / ef < hi
    Ec, Ef = 0.5 * (rho[S] * uc).sum() * (2 * h)**3, 0.5 * (rho * uf).sum() * h**3
    res[name] = (Ec, ef)
    print(f"DCC {name}: max v error {ec:.2e} (h={2*h}), {ef:.2e} (h={h}) Ha/e, ratio {ec/ef:.1f}")
    print(f"DCC {name}: exact-DCC {Ex-Ec:.2e} (h={2*h}), {Ex-Ef:.2e} (h={h}) Ha")
    noise = 1e-3 * np.random.default_rng(1).uniform(0, 1, rho[S].shape)
    shift = (solve(bound[S] + noise, src, compact) - uc)[1:-1, 1:-1, 1:-1]
    assert shift.max() <= 1e-3 and shift.min() >= 0
Ed = res["19-point"][0]
assert res["19-point"][1] < 5e-6 and abs(Ex - Ed) < 0.1 * abs(Ex - Ep)
drop = vx[c0] - solve(bound, 0.0, True)[c0]
assert drop > 0.03
print(f"control, source dropped: error at centre {drop:.4f} Ha/e")
print(f"exact E_corr {Ex:.8f} Ha = {Ex*EV:.5f} eV")
for name, val in (("PCC", Ep), ("GCC", Eg), ("DCC 19-point h=0.75", Ed)):
    print(f"{name}: E {val:.8f} Ha, exact minus E {(Ex-val)*EV*1e3:.3f} meV")
print("every check passed")
```

It prints:

```
alpha0 Ewald 2.83729748, direct cell sum 2.83729748 (dimensionless)
cube: w_xx -4.1894, -4pi/3 -4.1888 (1/L^3)
c/a=1.5: w_xx -4.5042, w_zz 0.6294, trace -8.3790, -4pi/Omega -8.3776 (1/a^3)
S4 3.10823, (5/2)S4 7.7706 (dimensionless)
s=0.5L at (0.4,0.1,0)L: lap -7.290, with images -7.290, constant -12.566 (1/L^3)
s=0.5L: alpha_s 2.080508, pi s^2/L^2 0.785398, erfc sum 0.028608 (dimensionless)
input charge +1.0 e at [1.5 0.  0. ] bohr, width 1.0 bohr
input charge +1.0 e at [-1.   0.5  0. ] bohr, width 1.0 bohr
input charge +1.0 e at [0. 0. 1.] bohr, width 1.0 bohr
input charge -2.0 e at [0. 0. 0.] bohr, width 1.2 bohr
L 12 bohr, Omega 1728 bohr^3, q 1.0000 e, p [0.5 0.5 1. ] e bohr
Q 4.6800 e bohr^2, qQ-p^2 3.1800 e^2 bohr^2
E_open 0.40538253 Ha, double integral of K4 14.8500 e^2 bohr^4
L=12: E_corr 0.11413240, exact-PCC -2.341e-04, E4 -2.319e-04, rest -2.19e-06 Ha
L=16: E_corr 0.08698424, exact-PCC -5.529e-05, E4 -5.502e-05, rest -2.65e-07 Ha
L=24: E_corr 0.05862132, exact-PCC -7.260e-06, E4 -7.246e-06, rest -1.44e-08 Ha
rest(16)/rest(24) 18.4, 1.5^7 17.1
L=12: E_periodic 0.29125013 Ha, Madelung term 0.11822073 Ha, L^-3 term -0.00385427 Ha
centre: v_corr 0.2306893, PCC 0.2307691, quartic term -7.96e-05 Ha/e
widths 1.2,1.2,1.2,1.4491 bohr (same Q): max change of v_corr 2.4e-08 Ha/e
GCC Gaussian at [0.5 0.5 1. ] bohr, width 1.4560 bohr
exact-GCC -2.473e-04 Ha, L^-5 prediction -2.448e-04 Ha
max |v error| in cell: PCC 7.571e-02, GCC 1.640e-02 Ha/e
source -4 pi q/Omega -7.272205e-03 e/bohr^3
DCC 7-point: max v error 3.07e-04 (h=0.75), 7.68e-05 (h=0.375) Ha/e, ratio 4.0
DCC 7-point: exact-DCC 1.42e-04 (h=0.75), 3.55e-05 (h=0.375) Ha
DCC 19-point: max v error 2.22e-06 (h=0.75), 1.44e-07 (h=0.375) Ha/e, ratio 15.4
DCC 19-point: exact-DCC -3.92e-07 (h=0.75), -2.31e-08 (h=0.375) Ha
control, source dropped: error at centre 0.0589 Ha/e
exact E_corr 0.11413240 Ha = 3.10570 eV
PCC: E 0.11436646 Ha, exact minus E -6.369 meV
GCC: E 0.11437966 Ha, exact minus E -6.728 meV
DCC 19-point h=0.75: E 0.11413279 Ha, exact minus E -0.011 meV
every check passed
```
